# First-order splitting of the l = ±3 oxygen rotor in germanium

If the sixfold potential felt by interstitial oxygen in germanium is treated by ordinary perturbation theory, one angular-momentum state at a time, the states \(l=+3\) and \(l=-3\) give a wrong answer at first order and no answer at second. The mean of the potential in each state is zero, which suggests that the pair stays degenerate. The next order contains a squared coupling between the two states divided by their energy difference, which is zero. A spectrum read this way has one line where the model has two, and the splitting that measures the rotational barrier is lost. The cure is to diagonalize the potential within the pair first.

The oxygen atom sits in a stretched Ge-O-Ge bridge, displaced sideways from the centre of the bond by a distance \(\rho\). It can move around the \(\langle111\rangle\) bond axis on a ring. Let \(\phi\) be its azimuth, measured from a mirror plane that contains the axis. The radial motion is assumed to stay in its ground state, and the neighbours to follow the oxygen without delay. With an effective moment of inertia \(I\), and in atomic units (\(\hbar=1\)), the kinetic energy is \(L^2/(2I)\) with \(L=-i\,d/d\phi\). Hence

\[
H=-B\frac{d^2}{d\phi^2}+V(\phi),\qquad B=\frac{1}{2I}.
\]

Symmetry fixes the form of \(V\). The undistorted surroundings of the bond have \(D_{3d}\) symmetry: a threefold axis, inversion about the bond centre, and mirror planes through the axis. In the plane of the ring, inversion takes \((x,y)\) to \((-x,-y)\), so it adds \(\pi\) to \(\phi\). Following it by a threefold rotation through \(-2\pi/3\) adds \(\pi/3\) in all. Thus \(V(\phi+\pi/3)=V(\phi)\). In the Fourier series \(V=\sum_k v_k e^{ik\phi}\) this requires

\[
v_k e^{ik\pi/3}=v_k ,
\]

so \(v_k\) vanishes unless \(k\) is a multiple of six. The mirror gives \(V(-\phi)=V(\phi)\), hence \(v_k=v_{-k}\), and only cosines remain. Dropping the constant and keeping the lowest harmonic gives

\[
V(\phi)=V_6\cos6\phi .
\]

The barrier from valley to peak is \(2|V_6|\). A term \(V_{12}\cos12\phi\) is also allowed, but it changes \(l\) by twelve and cannot join \(+3\) to \(-3\) at first order. Together with \(V_6\) it does join them at second order, through \(l=\pm9\), and changes the splitting found below by the fraction \(-V_{12}/(72B)\). The corrections derived below leave this term out.

There is a reason to expect a weak potential. Each end of the bridge carries three back-bonded Ge atoms and by itself gives a threefold term \(\cos3\phi\). The other end is turned by \(\pi/3\), and

\[
\cos3(\phi-\pi/3)=\cos(3\phi-\pi)=-\cos3\phi,
\]

so the threefold terms cancel, while \(\cos6(\phi-\pi/3)=\cos6\phi\) and the sixfold terms add. How much is left was computed for an illustrative pair repulsion \(e^{-d/a}\), with \(d\) the distance from oxygen to a back-bonded atom, \(a=0.5\) angstrom, \(\rho=0.6\) angstrom and an ideal unrelaxed geometry with Ge-Ge bonds of 2.45 angstrom. The total sixfold amplitude is 0.008 of the threefold amplitude of one end. The ratio depends on the chosen range: it is 0.019 for \(a=0.3\) angstrom and 0.004 for \(a=0.8\) angstrom. This shows the cancellation for oxygen held midway between the two ends; it does not predict \(V_6\) for germanium. If the oxygen also shifts along the axis as it turns, the threefold terms no longer cancel exactly. They then add a sixfold term at second order, which this estimate omits and which need not be small beside the part that is left.

Without the potential, the eigenstates are

\[
\langle\phi|l\rangle=\frac{e^{il\phi}}{\sqrt{2\pi}},\qquad E_l=Bl^2 .
\]

A full turn restores the configuration, so \(l\) is an integer. There is one oxygen nucleus and no exchange of identical particles in the motion, so no integer is excluded. The matrix elements follow from \(\cos6\phi=(e^{6i\phi}+e^{-6i\phi})/2\):

\[
\langle l'|V|l\rangle=\frac{V_6}{4\pi}\int_0^{2\pi}\!\left[e^{i(l-l'+6)\phi}+e^{i(l-l'-6)\phi}\right]d\phi .
\]

Each integral is \(2\pi\) when its exponent vanishes and zero otherwise, so

\[
\langle l'|V|l\rangle=\frac{V_6}{2}\left(\delta_{l',l+6}+\delta_{l',l-6}\right).
\]

The diagonal elements are zero. Two degenerate states \(l\) and \(-l\) differ by \(2|l|\), which equals six for \(|l|=3\) alone. This is the one pair that the potential couples directly.

Now write the zeroth-order state as \(c_+|{+3}\rangle+c_-|{-3}\rangle\). Projecting \(H\psi=E\psi\) on the two members gives, to first order,

\[
\begin{pmatrix}9B-E&V_6/2\\ V_6/2&9B-E\end{pmatrix}
\begin{pmatrix}c_+\\c_-\end{pmatrix}=0 .
\]

A nonzero solution needs a zero determinant, \((9B-E)^2=V_6^2/4\), and therefore

\[
E=9B\pm\frac{V_6}{2},\qquad \Delta=|V_6| .
\]

The splitting \(\Delta\) is half the barrier. With the upper sign the first row gives \(c_+=c_-\), and with the lower sign \(c_+=-c_-\). Up to a constant phase, the normalized states are

\[
\psi_c=\frac{\cos3\phi}{\sqrt\pi}\ \text{ at }\ 9B+\frac{V_6}{2},\qquad
\psi_s=\frac{\sin3\phi}{\sqrt\pi}\ \text{ at }\ 9B-\frac{V_6}{2}.
\]

It is therefore wrong to assign \(+3\) to one level and \(-3\) to the other. Each level is an equal mixture, and its mean angular momentum is zero. The energies can be read from the densities,

\[
|\psi_{c,s}|^2=\frac{1\pm\cos6\phi}{2\pi},\qquad
\int_0^{2\pi}V_6\cos6\phi\,|\psi_{c,s}|^2d\phi=\pm\frac{V_6}{2}.
\]

For \(V_6>0\) the cosine state crowds the peaks of the potential and the sine state its valleys. For \(V_6<0\) their order is reversed.

The splitting is also a rate. An oxygen atom prepared in \(|{+3}\rangle=(\psi_c+i\psi_s)/\sqrt2\) does not keep turning one way. The two parts acquire a relative phase \(V_6t\), and for a weak potential the probability of finding \(l=-3\) is close to \(\sin^2(V_6t/2)\). The rotation reverses and returns with period \(2\pi/\Delta\), as long as nothing else disturbs it.

To find how weak the potential must be, use the reflection \(\phi\to-\phi\), which separates cosines from sines. The product formulas give

\[
V_6\cos6\phi\cos3\phi=\frac{V_6}{2}(\cos3\phi+\cos9\phi),
\]
\[
V_6\cos6\phi\sin3\phi=\frac{V_6}{2}(-\sin3\phi+\sin9\phi).
\]

In both families the level near \(9B\) is joined to one at \(81B\) by the coupling \(V_6/2\). The next function, with \(15\phi\), enters the energy at fourth order, because the path from 3 through 9 to 15 and back has four steps. Through third order it is enough to eliminate the function with \(9\phi\):

\[
E_\pm=9B\pm\frac{V_6}{2}+\frac{(V_6/2)^2}{E_\pm-81B}.
\]

In the denominator insert the first-order energy and expand:

\[
\frac{1}{-72B\pm V_6/2}\simeq-\frac{1}{72B}\left(1\pm\frac{V_6}{144B}\right).
\]

This yields

\[
E_\pm=9B\pm\frac{V_6}{2}-\frac{V_6^2}{288B}\mp\frac{V_6^3}{41472B^2}+\dots
\]

The second-order shift is common to both levels and cancels in the difference, which leaves

\[
\Delta=|V_6|\left[1-\left(\frac{V_6}{144B}\right)^2+\dots\right].
\]

The condition is thus \(|V_6|\ll144B\), much milder than \(|V_6|\ll B\). At \(V_6=10B\), full diagonalization gives a splitting 0.479 percent below \(|V_6|\); the formula gives \((10/144)^2=0.482\) percent.

In the opposite limit the atom is held in one of six valleys. Let \(\xi\) be the angle from a minimum. For \(V_6>0\), \(V\simeq-V_6+18V_6\xi^2\). Equating \(18V_6\) to \(I\omega^2/2\), with \(I=1/(2B)\), gives \(\omega^2=72BV_6\), so the torsional quantum is

\[
\omega=6\sqrt{2BV_6}.
\]

The function \(\sin3\phi\) has its extrema at the valleys and develops into a combination of valley ground states. The function \(\cos3\phi\) has a node in each valley and develops into a combination of first excited states. Their separation is therefore \(\omega\) to leading order and grows as the square root of the barrier. The valleys are not exactly parabolic, which leaves it about \(9B\) below \(\omega\), a difference that matters less and less as \(\omega\) grows. The linear and square-root laws cross at \(V_6=72B\), which agrees in scale with the correction just found.

The other doublets behave differently. The potential joins \(l\) only to \(l+6m\) with integer \(m\), so the states fall into six separate classes. The states \(+1\) and \(-1\) lie in different classes, and so do \(+2\) and \(-2\), \(+4\) and \(-4\), \(+5\) and \(-5\). Reflection turns one class of such a pair into the other and leaves \(H\) unchanged, so these doublets stay degenerate to all orders, even with a \(\cos12\phi\) term. The pair \(l=\pm6\) does split. Its cosine member couples to the constant state \(1/\sqrt{2\pi}\) with strength \(V_6/\sqrt2\) across a gap \(36B\), and its sine member does not. Both couple equally to the functions with \(12\phi\). The second-order splitting is therefore \(V_6^2/(72B)\), if \(\cos12\phi\) is absent.

For an example in the regime of germanium, take the rough, round values \(B=2\times10^{-4}\) eV and \(V_6=1\times10^{-4}\) eV. The unsplit level lies at \(9B=1.8\times10^{-3}\) eV, and first order places the pair at

\[
(1.8\pm0.05)\times10^{-3}\ \text{eV}.
\]

Diagonalization gives \(1.7498\times10^{-3}\) and \(1.8498\times10^{-3}\) eV. The small common displacement is the second-order shift, \(-1.7\times10^{-7}\) eV. The splitting is \(1.0\times10^{-4}\) eV, or 24 GHz, so the rotation reverses and returns in about 41 ps. The relative third-order correction is \((0.5/144)^2=1.2\times10^{-5}\). The pair \(l=\pm6\) splits by \(6.9\times10^{-7}\) eV, less than a hundredth of \(\Delta\).

The pair can be reached from \(l=\pm2\) by radiation polarized in the plane of the ring, if the dipole moment is proportional to the oxygen's sideways displacement. The factor \(\cos\phi\) then changes \(l\) by one, with matrix element 1/2. The lines lie near \(5B\pm V_6/2\); diagonalization puts them at \(0.951\times10^{-3}\) and \(1.051\times10^{-3}\) eV. Their strengths differ because the potential mixes \(|{-4}\rangle\) into \(|2\rangle\). The energy denominator is \(4B-16B=-12B\), so

\[
|2\rangle\to|2\rangle-\epsilon|{-4}\rangle+\dots,\qquad
\epsilon=\frac{V_6/2}{12B}=\frac{V_6}{24B}.
\]

The admixed \(|8\rangle\) cannot reach \(\pm3\) in one step. The part \(|2\rangle\) leads to \(|3\rangle\), and \(|{-4}\rangle\) leads to \(|{-3}\rangle\). In the cosine state these add with equal signs, in the sine state with opposite signs. To first order in \(\epsilon\), and apart from constant phases, the amplitudes are therefore

\[
A_c=\frac{1-\epsilon}{2\sqrt2},\qquad A_s=\frac{1+\epsilon}{2\sqrt2}.
\]

Starting from \(-2\) gives the same magnitudes. For \(V_6>0\) the sine state is the lower one, and with \(\epsilon=0.0208\) the ratio of squared matrix elements, lower to upper, is

\[
\left(\frac{1+\epsilon}{1-\epsilon}\right)^2=1.087 ,
\]

as diagonalization confirms. Absorption also carries a factor of the photon energy, and \(1.087\times0.951/1.051=0.98\), so this factor nearly removes the difference. Unequal thermal populations of the final levels alter the ratio further.

Temperature limits what can be seen. At 4 K the thermal energy is \(3.4\times10^{-4}\) eV, more than three times the splitting, and the \(\pm3\) pair holds 0.47 percent of the oxygen atoms. To be resolved in the lines from \(l=\pm2\), the splitting does not need \(kT<\Delta\); it needs lines narrower than \(\Delta\) and enough population in \(l=\pm2\).

The value of \(B\) says something about what rotates. In ordinary units \(I=\hbar^2/(2B)=10.45\) u angstrom\(^2\), with u the atomic mass unit. A bare oxygen atom of 16 u at \(\rho=0.6\) angstrom has \(16\times0.36=5.76\) u angstrom\(^2\), and would have \(B=3.6\times10^{-4}\) eV. One possible reading is that the two bridge Ge atoms, of mass \(M=73\) u, move on small circles of radius \(u_{\rm Ge}\) in step with the oxygen. Every atom on a circle of radius \(r\) has speed \(r\dot\phi\), so

\[
I=m_{\rm O}\rho^2+2Mu_{\rm Ge}^2,\qquad
u_{\rm Ge}=\sqrt{\frac{10.45-5.76}{2\times73}}=0.18\ \text{angstrom}.
\]

This is a conjecture about the missing inertia. Circles of only 0.066 angstrom would let the two Ge atoms balance the oxygen's momentum, and would give \(I=6.4\) u angstrom\(^2\), so the larger circles require the surrounding lattice to take part in the motion. The inertia of that lattice is left out of the formula for \(I\), which makes 0.18 angstrom an upper estimate for this \(\rho\). A larger ring would serve as well: \(\sqrt{10.45/16}=0.81\) angstrom for oxygen alone. The splitting law needs only the effective \(B\) and \(V_6\).

Radial motion enters \(V_6\) in a similar way. Near the axis a smooth potential has a sixfold term that starts as \(r^6\cos6\phi\). In the pair-repulsion model the local power at 0.6 angstrom is 5.8, so \(r^6\) is a fair guide. Let \(x=r/\rho\), and let the radial quantum be a chosen \(\Omega=0.05\) eV. If the radial and rotational masses are equal, the mean square of \(x-1\) in the radial ground state is \(B/\Omega=0.004\). The Gaussian average is then

\[
\langle x^6\rangle\simeq1+15\frac{B}{\Omega}=1.06 .
\]

The effective \(V_6\) is thus about 6 percent above its value at the ring radius; the example's \(V_6\) is taken to include this. Rotation also stretches the ring. For \(l=3\) the radial energy is \(\Omega^2(x-1)^2/(4B)+9B/x^2\). Setting its derivative to zero near \(x=1\) gives \(\Omega^2(x-1)/(2B)=18B\), so

\[
x-1=\frac{36B^2}{\Omega^2}=5.8\times10^{-4},
\]

and \(V_6\) rises by six times this, 0.35 percent. A numerical solution of the radial equation gives 0.34 percent. Both radial estimates rest on the chosen \(\Omega\) and on equal masses. The zero-point correction grows as \(1/\Omega\) and the stretch as \(1/\Omega^2\), so a softer ring would make them much larger; they are not predictions for germanium.

Defects of symmetry act on the doublets in different ways. A difference between the two ends of the bridge, such as an electric field along the axis produces, adds \(V_3\cos3\phi\). This couples \(\psi_c\) to the constant state with strength \(V_3/\sqrt2\), across a gap \(9B\), and does not couple \(\psi_s\) to it. Both members couple equally to the functions with \(6\phi\). Alone, the term splits the pair by

\[
\frac{(V_3/\sqrt2)^2}{9B}=\frac{V_3^2}{18B}.
\]

For a chosen \(V_3=10^{-5}\) eV this is \(2.8\times10^{-8}\) eV. With \(V_6\) present, diagonalization gives an increase of \(2.6\times10^{-8}\) eV, or 0.03 percent of \(\Delta\). For \(V_6<0\) the cosine state is the lower one, and the splitting decreases instead.

A strain that removes the threefold axis adds, as its lowest harmonic, \(V_2\cos2(\phi-\alpha)\), where \(\alpha\) is its direction. This term joins \(+1\) to \(-1\) directly with strength \(V_2/2\), and so splits that pair by \(V_2\). To join \(+3\) to \(-3\) it needs three steps, through \(+1\) and \(-1\), each \(8B\) away. The coupling has magnitude \((V_2/2)^3/(8B)^2\), and the splitting from this term alone is twice this, \(V_2^3/(256B^2)\).

When \(V_6\) is present, two strain steps can also combine with one sixfold step. The paths \(3\to1\to-5\to-3\) and \(3\to5\to-1\to-3\) each have denominators \(8B\) and \(-16B\). Third-order theory also subtracts the direct coupling \(V_6/2\) times the weight lost to \(l=1\) and \(l=5\). Together,

\[
\delta\!\left(\frac{V_6}{2}\right)=\frac{V_6}{2}\,\frac{V_2^2}{4B^2}
\left[-\frac{2}{128}-\frac1{64}-\frac1{256}\right]
=-\frac{V_6}{2}\,\frac{9V_2^2}{1024B^2}.
\]

A strain of \(10^{-5}\) with a chosen coupling of 1 eV gives \(V_2=10^{-5}\) eV. The mixed term lowers \(\Delta\) by \(2.2\times10^{-9}\) eV, and the pure strain term adds or subtracts up to \(1\times10^{-10}\) eV, according to \(\alpha\). The largest change found by diagonalization with these two terms, over a set of directions, is \(2.3\times10^{-9}\) eV.

The same strain also allows a term in \(\cos4\phi\), with an amplitude \(V_4\) that is likewise linear in strain. Together with \(V_2\) it joins \(+3\) to \(-3\) in only two steps, through \(+1\) or \(-1\), and can change \(\Delta\) by up to \(|V_2V_4|/(8B)\). For a chosen \(|V_4|=0.3|V_2|\) this is \(1.9\times10^{-8}\) eV, more than the two strain effects just described. The splitting of \(l=\pm1\) by the same strain, \(10^{-5}\) eV, is still about five hundred times larger. A general strain also has a part along the bond axis or a change of volume, and this alters \(V_6\) itself at first order. In the pair-repulsion model with the ring radius held fixed, the relative change is 6 to 8 times the strain, or 6 to \(8\times10^{-9}\) eV at a strain of \(10^{-5}\). In this model, at such small strain, the \(\pm3\) splitting therefore measures the sixfold barrier, while that of \(\pm1\) measures strain.

Interstitial oxygen in real germanium is known for slow, nearly free rotation, with a lowest excitation of roughly \(2\times10^{-4}\) eV, which is why \(B\) was given that size. The value of \(V_6\) is a round choice of plausible order, not a measurement, and the strain coupling is likewise chosen. Lightly strained bulk crystals at liquid-helium temperature are the natural setting for the model. Strained device layers can break its symmetry assumption. A strain of \(10^{-3}\) that removes the threefold axis would, with the same coupling, give \(V_2=10^{-3}\) eV, or \(5B\). The perturbative formula \(V_2^3/(256B^2)\) would then give a splitting of \(0.49B\) from \(V_2\) alone, and diagonalization gives \(0.43B\), comparable to the example's \(V_6=0.5B\). With \(V_2\) and \(V_6\) present, but \(V_4\) left out, the splitting lies anywhere from about \(0.03B\) to \(0.82B\), according to \(\alpha\). A fourfold term with \(|V_4|=0.3|V_2|\) can raise the upper end to about \(1.6B\). Strain is no longer a small correction, and the full rotor with the twofold, fourfold and sixfold potentials must be diagonalized. A strain purely along the bond axis keeps the sixfold form for that bond and changes \(B\) and \(V_6\) instead, but bonds along the other three \(\langle111\rangle\) directions lose their threefold axis. The numerical output below gives the remaining levels and inputs.

## Table of computed values

```
INPUTS (rough or chosen)
rotational constant B: 2.000e-04 eV
sixfold amplitude V6: 1.000e-04 eV
off-axis radius: 0.6 angstrom
radial quantum: 0.05 eV
temperature: 4 K
oxygen mass: 16 u
germanium mass: 73 u
SYMMETRY MODEL (illustration)
Ge-Ge bond length: 2.45 angstrom
repulsion range: 0.5 angstrom
sixfold / one-end threefold amplitude: 7.994e-03
radial power of sixfold term at radius: 5.795
LEVELS AND SPLITTING
barrier 2 V6: 2.000e-04 eV
unsplit level 9B: 1.8000e-03 eV
level l=0: -6.9439e-07 eV
level l=+-1: 1.99219e-04 eV
level l=+-2: 7.98751e-04 eV
lower l=3 level (sine): 1.74983e-03 eV
upper l=3 level (cosine): 1.84983e-03 eV
splitting, full diagonalization: 9.999879e-05 eV
splitting as frequency: 24.18 GHz
common shift of the pair: -1.736e-07 eV
relative third-order correction: 1.206e-05
l=+-6 splitting: 6.944e-07 eV
relative deficit at V6 = 10 B: 4.794e-03
SPECTRUM AND POPULATION
lower line from l=+-2: 9.5108e-04 eV
upper line from l=+-2: 1.0511e-03 eV
mixing parameter V6/(24B): 0.0208
strength ratio lower/upper: 1.0869
thermal energy kT: 3.447e-04 eV
thermal share of l=+-3 pair: 0.468 percent
INERTIA
inertia implied by B: 10.450 u angstrom^2
bare-oxygen inertia: 5.760 u angstrom^2
B of bare oxygen: 3.629e-04 eV
Ge following radius needed: 0.179 angstrom
NEGLECTED EFFECTS
chosen strain: 1.0e-05
chosen strain coupling: 1 eV
twofold strain term V2: 1.0e-05 eV
strain splitting of l=+-1: 1.000e-05 eV
largest strain change of l=3 splitting: 2.30e-09 eV
threefold term V3: 1.0e-05 eV
V3 change of l=3 splitting: 2.643e-08 eV
zero-point average of (r/r0)^6, l=0: 1.0606
centrifugal change of V6, l=3: 0.342 percent
```
